# How a thin insulating layer shifts the capacitance intercept of a barrier, part 1

(Sections cited here and not found follow in the second part.)

## From the voltage balance to the straight line

Q: To find the built-in potential of a metal contact on an n-type semiconductor, you measure its capacitance under reverse bias, plot $1/C^2$ against the bias and extend the line to zero. Now suppose that a few nanometres of insulator lie under the metal. Part of the voltage then falls across the insulator, and that part changes with bias. Why should the plot still be of any use?

A: That depends on how the voltage divides, so let us calculate the division. I take a plane contact with uniform donor density $N$, all donors ionised. The semiconductor has permittivity $\varepsilon_s$; the layer has thickness $d$, permittivity $\varepsilon_i$ and capacitance per area $C_i=\varepsilon_i/d$. There is no charge inside the layer, and there are no charges, electronic states or dipoles at its two faces. All charges and capacitances below are per unit area, $q$ is the positive elementary charge, and the equations are in SI form.

Q: Before you divide a voltage, tell me which voltage. With a layer in between, what does "built-in potential" mean?

A: It is the total electrostatic step between the neutral semiconductor and the metal at zero bias. Let $\Phi_m$ be the work function of the metal, $\chi$ the electron affinity of the semiconductor, and $\zeta=E_c-E_F$ the distance from the Fermi level up to the conduction band edge in the neutral bulk. Before contact, with a common vacuum level, the Fermi level lies $\Phi_m$ below vacuum in the metal and $\chi+\zeta$ below vacuum in the semiconductor. The semiconductor level is therefore higher by

$$qV_{bi}=\Phi_m-\chi-\zeta=E_B-\zeta,\qquad E_B=\Phi_m-\chi .$$

Electrons pass to the metal until an electrostatic step of this size has brought the two Fermi levels together. The argument uses only the two end points, so an ideal layer does not change $V_{bi}$. It changes where the step is located. I call $E_B$ the aligned-band barrier, because it follows from the bands as they line up without any field.

A reverse bias $V_R>0$ makes the semiconductor positive with respect to the metal. This lowers electron energies in the semiconductor and enlarges the step to

$$V=V_{bi}+V_R .$$

Q: How is $V$ shared?

A: Let $x$ run from the inner face of the layer, $x=0$, into the semiconductor. Let $q\psi(x)$ be the rise of the band edge above its bulk value, so that $\psi=0$ in the bulk and $\psi_s=\psi(0)$ is the band bending at the surface. Electrons have been pushed away from the surface and have left positive donors behind. Call their net charge $Q>0$; the metal carries $-Q$.

The field vanishes in the neutral bulk. By Gauss's law the displacement at the semiconductor surface then has magnitude $Q$ and points toward the metal. With no sheet charge at the inner face, the displacement is continuous there; with no charge in the layer, it stays constant across the layer. The layer therefore holds a uniform field $Q/\varepsilon_i$ and a voltage $Qd/\varepsilon_i=Q/C_i$. Electron energy rises toward the metal in both regions, so the two parts add:

$$V_{bi}+V_R=\psi_s+\frac{Q}{C_i}. \tag{1}$$

Q: Here is my objection in sharper form. In a depleted semiconductor $Q$ grows roughly as the square root of $\psi_s$. The layer's share of the voltage therefore varies with bias, and a varying share ought to bend the plot.

A: The share does vary. Whether the plot bends depends also on how the layer enters the capacitance, and for that we need the relation between $\psi_s$ and $Q$. The electrostatic potential is $-\psi$, so Poisson's equation reads

$$\varepsilon_s\psi''=q(N-n), \tag{2}$$

where $n(x)$ is the electron density. Holes are left out for now. Multiply by $\psi'$. The left side becomes $\tfrac12\varepsilon_s(\psi'^2)'$, and the right side becomes $q(N-n)\,d\psi/dx$. Integrate from the bulk, where $\psi=\psi'=0$, to the surface:

$$\frac{\varepsilon_s}{2}\psi'(0)^2=qN\psi_s-q\int_0^{\psi_s}n\,d\psi .$$

Integrating (2) once over the semiconductor gives $Q=\int_0^\infty q(N-n)\,dx=-\varepsilon_s\psi'(0)$. Hence the left side is $Q^2/(2\varepsilon_s)$.

Q: The integral over $n$ needs electron statistics. Are you entitled to equilibrium statistics under bias?

A: Yes, if the direct current is negligible. The electron Fermi level is then flat from the bulk to the semiconductor surface, although it differs from that of the metal by $qV_R$. An insulating layer favours this condition, and its leakage can be estimated for a given case.

Let $T$ be the temperature, $k$ Boltzmann's constant and $\eta=(E_F-E_c)/kT$ the local reduced Fermi level. For a parabolic band,

$$n=N_cF_{1/2}(\eta),\qquad F_j(\eta)=\frac{1}{\Gamma(j+1)}\int_0^\infty\frac{u^j\,du}{1+e^{u-\eta}},$$

with $N_c$ the effective density of states. The occupation factor depends on $u-\eta$, so its derivative with respect to $\eta$ is minus its derivative with respect to $u$. Integrating by parts for $j>0$, where the boundary terms vanish, and using $\Gamma(j+1)=j\,\Gamma(j)$, we get $dF_j/d\eta=F_{j-1}$. Define

$$P=N_ckT\,F_{3/2}(\eta),\qquad\text{so that}\qquad dP=kT\,n\,d\eta .$$

This $P$ is the pressure of the electron gas. Its kinetic energy density is $\tfrac32N_ckTF_{3/2}$, and the pressure of free, nonrelativistic particles is two thirds of that. Raising the band by $q\,d\psi$ lowers $\eta$ by $q\,d\psi/kT$. Therefore $dP=-qn\,d\psi$, and the integral is a difference of pressures:

$$\frac{Q^2}{2\varepsilon_s}=qN\psi_s-P_b+P_s, \tag{3}$$

with $P_b$ the pressure in the bulk and $P_s$ that at the surface.

Q: And now you make the depletion approximation?

A: I need it at one place, the surface. There the electrons must be so few that $P_s$ can be dropped. The gradual return of the electron density to $N$ at the inner edge of the depleted zone is already contained in $P_b$. No sharp edge has been assumed. Divide (3) by $qN$ and write $a=q\varepsilon_sN$:

$$\psi_s=\frac{Q^2}{2a}+V_{th},\qquad V_{th}=\frac{P_b}{qN}=\frac{kT}{q}\,\frac{F_{3/2}(\eta_b)}{F_{1/2}(\eta_b)}, \tag{4}$$

where $\eta_b=-\zeta/kT$ is the bulk value. For a dilute electron gas both integrals tend to $e^{\eta_b}$, and $V_{th}$ becomes $kT/q$.

Q: How few electrons are few enough?

A: Differentiate (3) before dropping anything. With $dP_s=-qn_s\,d\psi_s$, where $n_s$ is the surface density,

$$\frac{Q}{\varepsilon_s}\,dQ=q(N-n_s)\,d\psi_s,\qquad \frac{d\psi_s}{dQ}=\frac{Q}{q\varepsilon_s(N-n_s)} .$$

The relative error made in this derivative by setting $n_s=0$ is about $n_s/N$. For a dilute gas that ratio is $e^{-q\psi_s/kT}$, which is below $10^{-4}$ once $\psi_s$ exceeds ten times $kT/q$. Near flat bands it approaches one and the approximation fails.

Q: Now the capacitance. Which one do you mean?

A: The differential capacitance $C=dQ/dV_R$, measured with a small alternating signal. The signal must be slow enough for electrons to follow it at the edge of the depleted zone, and series resistance must be negligible. Insert (4) into (1):

$$V_{bi}+V_R-V_{th}=\frac{Q^2}{2a}+\frac{Q}{C_i}. \tag{5}$$

The quantities $V_{bi}$ and $V_{th}$ do not depend on bias, so differentiation with respect to $Q$ gives

$$\frac1C=\frac{dV_R}{dQ}=\frac{Q}{a}+\frac1{C_i}. \tag{6}$$

These are two capacitors in series. If we define a depletion width $W$ by $Q=qNW$, the first term is $W/\varepsilon_s$ and the second is $d/\varepsilon_i$.

Q: That makes me more doubtful. For a bare contact $1/C$ is proportional to $Q$, so $1/C^2$ is proportional to $Q^2$ and hence linear in voltage. You have added a constant to $1/C$. Squaring it produces a cross term proportional to $Q$, which goes roughly as the square root of the voltage. There is your curvature.

A: The cross term is there. Write the square out:

$$\frac1{C^2}=\frac{Q^2}{a^2}+\frac{2Q}{aC_i}+\frac1{C_i^2}
=\frac2a\left(\frac{Q^2}{2a}+\frac{Q}{C_i}\right)+\frac1{C_i^2}.$$

The bracket is the right side of (5). The cross term is $2/a$ times the voltage across the layer, while the first term is $2/a$ times the voltage across the semiconductor, less $V_{th}$. Each bends when plotted against the applied bias, but their sum is linear in it:

$$\boxed{\frac1{C^2}=\frac{2\,(V_{bi}+V_R-V_{th})}{q\varepsilon_sN}+\frac{d^2}{\varepsilon_i^2}} \tag{7}$$

Your two objections, the varying share of the voltage and the cross term in the square, cancel each other.

Q: So the doping found from the slope is right as well?

A: Within this model, yes. The slope is $2/(q\varepsilon_sN)$, in which neither $d$ nor $\varepsilon_i$ appears. The layer raises the whole line by the constant $1/C_i^2$.

Q: Then what happens to the intercept? The semiconductor receives only part of the built-in potential. I would guess that the measurement returns that part, and so a value that is too small.

A: Let the extrapolated line reach zero at $V_R=-V_0$. Setting (7) to zero gives

$$V_0=V_{bi}-V_{th}+\Delta V,\qquad
\Delta V=\frac{a}{2C_i^2}=\frac{q\varepsilon_sNd^2}{2\varepsilon_i^2}. \tag{8}$$

A raised line with the same positive slope reaches zero further to the left, so the error has the opposite sign to your guess. After the thermal term has been restored, the extracted built-in potential is $V_0+V_{th}=V_{bi}+\Delta V$. It is too large by $\Delta V$.

Q: You said "after the thermal term has been restored". What if I read $V_0$ straight off the plot and call it the built-in potential?

A: Then there are two errors of opposite sign, and $V_0-V_{bi}=\Delta V-V_{th}$. The uncorrected reading is too large only if $\Delta V>V_{th}$. For a sufficiently thin layer it is too small, as it is for a bare contact. The statement that the layer makes the value too large therefore refers to the corrected value, or to a comparison with the same contact without the layer.

Q: Is there a picture for $\Delta V$? It isn't the voltage across the layer, since that depends on bias.

A: Replace the insulator by a slab with the permittivity of the semiconductor and the same capacitance. Its thickness is $w=\varepsilon_sd/\varepsilon_i$. With $Q=qNW$, equation (5) becomes

$$V-V_{th}=\frac{qN}{2\varepsilon_s}\left(W^2+2Ww\right)
=\frac{qN}{2\varepsilon_s}\left[(W+w)^2-w^2\right],$$

while (6) becomes $1/C=(W+w)/\varepsilon_s$. The capacitance sees the full width $W+w$. A reader who thinks the contact is bare assumes donors throughout that width and assigns to it the voltage $qN(W+w)^2/(2\varepsilon_s)$. The slab in fact has no donors. The excess is $qNw^2/(2\varepsilon_s)$, which is $\Delta V$ after inserting $w$. It is the band bending that a depleted semiconductor slab of thickness $w$ would have, and it does not depend on $W$.

Q: What state is the contact in at the extrapolated point, where $1/C^2=0$?

A: None that the model allows. Two positive capacitances in series cannot exceed $C_i$, so $1/C^2$ cannot fall below $1/C_i^2$. On the line (7) this lowest value is reached at $V=V_{th}$, where (5) gives $Q=0$. The depletion approximation has failed before that point. The intercept is thus a parameter of a line measured elsewhere, and its meaning comes from (8).

## Reading the intercept, and what can spoil it

Q: Restate what you carry over, and then give me numbers.

A: The total step is $V=V_{bi}+V_R$, with $V_R$ the reverse bias. It is shared between the band bending $\psi_s$ and the layer voltage $Q/C_i$, where $Q$ is the depletion charge and $C_i=\varepsilon_i/d$. With $a=q\varepsilon_sN$, and $V_{th}$ equal to the bulk electron pressure divided by $qN$, we found

$$\psi_s=\frac{Q^2}{2a}+V_{th},\qquad \frac1C=\frac Qa+\frac1{C_i},\qquad
\frac1{C^2}=\frac2a(V-V_{th})+\frac1{C_i^2}.$$

The line meets the voltage axis at $V_R=-V_0$, with $V_0=V_{bi}-V_{th}+\Delta V$ and $\Delta V=a/(2C_i^2)$.

For the example take n-type InP under a thin deposited oxide at 300 K, with rough values: $N=3\times10^{17}$ cm$^{-3}$, relative permittivities 12.5 and 4, $d=4$ nm, and aligned-band barrier $E_B=0.750$ eV. An electron mass of 0.08 free-electron masses gives $\zeta=11.7$ meV, so $V_{bi}=0.7500-0.0117=0.7383$ V. The thermal term is 28.2 mV, of which 2.4 mV comes from degeneracy. These are values for non-interacting electrons in a parabolic band. In real InP the nonparabolicity of the band raises $\zeta$ by 2 to 3 meV, and exchange between the electrons, to first order, raises it by about 3 meV more and lowers the thermal term by about 1.6 mV. The digits below therefore describe the model; $\Delta V$ and the slope are not affected. The layer has $C_i=885.4$ nF/cm$^2$.

Q: I don't want the line drawn from your formula. What does a calculation give that does not know it?

A: Equation (2) was solved numerically through the semiconductor, with Fermi-Dirac electrons and with the ideal layer as boundary condition. The charge was then differentiated with respect to voltage. Neither the pressure integral nor the depletion approximation enters. At zero bias $C=189.08$ nF/cm$^2$ and $1/C^2=2.7971\times10^{13}$ cm$^4$/F$^2$. At 0.5 V reverse bias the values are 146.23 nF/cm$^2$ and $4.6769\times10^{13}$ cm$^4$/F$^2$. The slope is

$$\frac{(4.6769-2.7971)\times10^{13}}{0.5}=3.760\times10^{13}\ \text{cm}^4\,\text{F}^{-2}\,\text{V}^{-1}.$$

The intercept is $V_0=2.7971/3.760=0.744$ V. A line fitted to six points between 0 and 0.5 V gives 0.7440 V, as does formula (8). The doping from the slope is $3.000\times10^{17}$ cm$^{-3}$, and no point departs from the line by more than about $5\times10^{-8}$ of its value.

With an ideal insulating layer under the metal, the plot of $1/C^2$ against bias stays straight and its slope gives the correct doping, while the layer shifts the intercept by $\Delta V$; a numerical solution for an InP example agrees with the formulas. It remains to find how large the layer's part of the intercept is in the example, what the plot can and cannot reveal, and how non-uniform doping, interface charge and other departures from the model affect it.
